# Elastic Green's Function of Cubic Silicon by Integration Around a Circle: a numerical check

```python
"""Static elastic Green's function of a cubic crystal.

Result under test: G(x) = 1/(8 pi^2 r) * closed integral of inverse K(n) d(phi),
with n on the unit circle normal to x, and K_ik(n) = C_ijkl n_j n_l.
G_km: displacement along k at x per unit point force along m at the origin.
C: stiffness tensor (GPa); x: separation (nm); r = |x|; forces in nN.
Since 1 GPa nm^2 = 1 nN, G comes out in nm/nN; it is printed in pm/nN.
mu, nu: shear modulus and Poisson ratio of an isotropic medium.
"""
import numpy as np
from scipy.constants import e as electron_charge

I3 = np.eye(3)


def stiffness(c11, c12, c44):
    C = c12 * np.einsum('ij,kl->ijkl', I3, I3)
    C += c44 * (np.einsum('ik,jl->ijkl', I3, I3) + np.einsum('il,jk->ijkl', I3, I3))
    for i in range(3):
        C[i, i, i, i] += c11 - c12 - 2 * c44
    return C


def christoffel(n, C):
    nn = (n[..., :, None] * n[..., None, :]).reshape(n.shape[:-1] + (9,))
    return (nn @ C.transpose(1, 3, 0, 2).reshape(9, 9)).reshape(n.shape[:-1] + (3, 3))


def normal_frame(t):
    axis = I3[np.argmin(np.abs(t), axis=1)]
    p = np.cross(t, axis)
    p /= np.linalg.norm(p, axis=1)[:, None]
    return p, np.cross(t, p)


def green(x, C, points=64):
    """Average of inverse K over a half circle, for an array of separations."""
    x = np.atleast_2d(np.asarray(x, float))
    r = np.linalg.norm(x, axis=1)
    p, q = normal_frame(x / r[:, None])
    phi = np.pi * np.arange(points) / points
    n = (np.cos(phi)[None, :, None] * p[:, None, :]
         + np.sin(phi)[None, :, None] * q[:, None, :])
    return np.linalg.inv(christoffel(n, C)).mean(axis=1) / (4 * np.pi * r)[:, None, None]


def kelvin(x, mu, nu):
    r = np.linalg.norm(x)
    t = np.asarray(x) / r
    return ((3 - 4 * nu) * I3 + np.outer(t, t)) / (16 * np.pi * mu * (1 - nu) * r)


def gradient(x, C, h=1e-3):
    """Central differences; result indices: point, k, m, derivative l."""
    x = np.atleast_2d(x)
    return np.stack([(green(x + h * d, C) - green(x - h * d, C)) / (2 * h)
                     for d in I3], axis=-1)


def unit(v):
    return np.array(v, float) / np.linalg.norm(v)


def rel(a, b):
    return np.linalg.norm(a - b) / np.linalg.norm(b)


# Rough room-temperature silicon values
c11, c12, c44, a0 = 166.0, 64.0, 80.0, 0.543
C = stiffness(c11, c12, c44)
zener = 2 * c44 / (c11 - c12)
bulk = (c11 + 2 * c12) / 3
mu = (c11 - c12 + 3 * c44) / 5
lam = bulk - 2 * mu / 3
nu = lam / (2 * (lam + mu))

# Cubic form of the Christoffel matrix
n_test = unit([1, 2, 3])
K_cubic = ((c12 + c44) * np.outer(n_test, n_test)
           + np.diag(c44 + (c11 - c12 - 2 * c44) * n_test**2))
assert rel(christoffel(n_test, C), K_cubic) < 1e-13

# Isotropic limit against Kelvin
C_iso = stiffness(lam + 2 * mu, lam, mu)
rng = np.random.default_rng(1)
kelvin_error = max(rel(green(x, C_iso)[0], kelvin(x, mu, nu))
                   for x in rng.normal(size=(20, 3)))
assert kelvin_error < 1e-12

# Closed forms on the cube axis
g_axis = green([0, 0, 1.7], C)[0]
p_c = c11 * c44
q_c = (c11 + c12) * (c11 - c12 - 2 * c44) / 4
assert abs(g_axis[2, 2] * 4 * np.pi * c44 * 1.7 - 1) < 1e-12
g11_closed = (c11 + c44) / (8 * np.pi * 1.7 * np.sqrt(p_c * (p_c + q_c)))
assert abs(g_axis[0, 0] / g11_closed - 1) < 1e-12

# Equilibrium away from the force
x0, h = np.array([0.7, 1.1, 1.6]), 0.002
second = np.zeros((3, 3, 3, 3))
for j in range(3):
    for l in range(3):
        dj, dl = h * I3[j], h * I3[l]
        g4 = green([x0 + dj + dl, x0 + dj - dl, x0 - dj + dl, x0 - dj - dl], C)
        second[j, l] = (g4[0] - g4[1] - g4[2] + g4[3]) / (4 * h * h)
residual = np.abs(np.einsum('ijkl,jlkm->im', C, second)).max()
residual /= c11 * np.abs(second).max()
assert residual < 1e-3

# Total traction on a unit sphere balances the unit force
z, wz = np.polynomial.legendre.leggauss(24)
az = 2 * np.pi * np.arange(48) / 48
s = np.sqrt(1 - z**2)
sphere = np.stack([np.outer(s, np.cos(az)), np.outer(s, np.sin(az)),
                   np.outer(z, np.ones(48))], axis=-1).reshape(-1, 3)
weights = np.repeat(wz, 48) * 2 * np.pi / 48
stress = np.einsum('ijkl,pkml->pijm', C, gradient(sphere, C))
flux = np.einsum('p,pj,pijm->im', weights, sphere, stress)
flux_error = np.abs(flux + I3).max()
assert flux_error < 1e-4


# Fourier integral over all directions for a Gaussian-smeared force
def smeared_green(x, sigma):
    r = np.linalg.norm(x)
    t = np.asarray(x) / r
    p, q = normal_frame(t[None])
    c, w = np.polynomial.legendre.leggauss(400)
    phi = 2 * np.pi * np.arange(64) / 64
    ring = np.cos(phi)[:, None] * p + np.sin(phi)[:, None] * q
    n = c[:, None, None] * t + np.sqrt(1 - c**2)[:, None, None] * ring
    radial = np.sqrt(np.pi / 2) / sigma * np.exp(-(r * c)**2 / (2 * sigma**2))
    inverse = np.linalg.inv(christoffel(n, C)).sum(axis=1) * 2 * np.pi / 64
    return np.einsum('c,cij->ij', w * radial, inverse) / (8 * np.pi**3)


r0 = np.linalg.norm(x0)
g0 = green(x0, C)[0]
wide, narrow = smeared_green(x0, 0.04 * r0), smeared_green(x0, 0.02 * r0)
smear_ratio = np.linalg.norm(wide - g0) / np.linalg.norm(narrow - g0)
assert 3.7 < smear_ratio < 4.3
smear_error = rel((4 * narrow - wide) / 3, g0)
assert smear_error < 1e-4

# Convergence with the number of half-circle angles
reference = green([1, 2, 3], C, 128)[0]
counts = [4, 8, 16, 32]
circle_errors = [rel(green([1, 2, 3], C, m)[0], reference) for m in counts]
assert circle_errors[1] < 1e-2 and circle_errors[2] < 1e-4 and circle_errors[3] < 1e-8

# Harmonic diamond lattice: bond springs and angle springs
bonds = a0 / 4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
k_bond = 4 * (c11 + 3 * c12) / a0
k_angle = (c11 - c12) / a0
c44_lattice = (c11 + 3 * c12) * (c11 - c12) / (2 * (c11 + c12))
C_lattice = stiffness(c11, c12, c44_lattice)
cell_volume = a0**3 / 4


def lattice_response(k):
    """Displacement of sublattice A per force on sublattice A, at wavevectors k."""
    phase = np.exp(1j * k @ bonds.T)
    rows = np.zeros((len(k), 16, 6), complex)
    row = 0
    for m in range(4):
        rows[:, row, :3] = -bonds[m] * np.sqrt(k_bond)
        rows[:, row, 3:] = bonds[m] * phase[:, m, None] * np.sqrt(k_bond)
        row += 1
    for m in range(4):
        for n in range(m + 1, 4):
            both = bonds[m] + bonds[n]
            mixed = bonds[m] * phase[:, n, None] + bonds[n] * phase[:, m, None]
            rows[:, row, :3] = -both * np.sqrt(k_angle)
            rows[:, row, 3:] = mixed * np.sqrt(k_angle)
            rows[:, row + 1, :3] = -mixed.conj() * np.sqrt(k_angle)
            rows[:, row + 1, 3:] = both * np.sqrt(k_angle)
            row += 2
    return np.linalg.inv(rows.conj().transpose(0, 2, 1) @ rows)[:, :3, :3]


for direction in ([1, 2, 3], [1, 0, 0], [1, 1, 0]):
    k_small = 1e-2 * unit(direction)
    long_wave = np.linalg.inv(cell_volume * christoffel(k_small, C_lattice))
    assert rel(lattice_response(k_small[None])[0].real, long_wave) < 1e-4

primitive = a0 / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
reciprocal = 2 * np.pi * np.linalg.inv(primitive).T
neighbours = [2, 4, 6, 8]
sites = np.array([n * a0 / 2 * np.array([1, 1, 0]) for n in neighbours])


def periodic_green(N):
    """Response in a periodic cell of N^3 primitive cells, zero mean displacement."""
    grid = np.indices((N, N, N)).reshape(3, -1).T[1:]
    total = np.zeros((len(sites), 3, 3))
    for part in np.array_split(grid, max(1, len(grid) // 15000)):
        k = part @ reciprocal / N
        response = lattice_response(k).reshape(-1, 9)
        total += (np.exp(1j * sites @ k.T) @ response).real.reshape(-1, 3, 3)
    return total / N**3


sizes = np.array([24, 32, 40, 48])
periodic = np.array([periodic_green(N) for N in sizes])
powers = np.stack([np.ones(4), 1 / sizes, 1 / sizes**3.0, 1 / sizes**5.0], axis=1)
infinite = np.linalg.solve(powers, periodic.reshape(4, -1))[0].reshape(-1, 3, 3)
continuum = green(sites, C_lattice)
sym_dev, anti_dev = [], []
for g_lat, g_con in zip(infinite, continuum):
    sym_dev.append(rel((g_lat + g_lat.T) / 2, g_con))
    anti_dev.append(np.linalg.norm((g_lat - g_lat.T) / 2) / np.linalg.norm(g_con))
sym_ratio, anti_ratio = sym_dev[1] / sym_dev[3], anti_dev[1] / anti_dev[3]
offsets = [np.trace(periodic[i, 0] - infinite[0]) * sizes[i] for i in (0, 3)]
small_cell = periodic_green(6)[0]
image_error = np.trace(small_cell - infinite[0]) / np.trace(infinite[0])

# Worked example
R = sites[2]
r = np.linalg.norm(R)
force = 1.0
force_ev = force * 1e-9 * 1e-10 / electron_charge
dirs = {'[100]': unit([1, 0, 0]), '[110]': unit([1, 1, 0]), '[111]': unit([1, 1, 1])}
along = {name: 1e3 * t @ green(r * t, C)[0] @ t for name, t in dirs.items()}
t110 = dirs['[110]']
kelvin_long = 1e3 * t110 @ kelvin(R, mu, nu) @ t110
G = 1e3 * green(R, C)[0]
t_side = unit([1, -1, 0])
t112 = unit([1, 1, 2])
u112 = green(r * t112, C)[0] @ t112
tilt = np.degrees(np.arccos(t112 @ u112 / np.linalg.norm(u112)))

# Rough estimates of neglected effects; the nonlinear one takes only the strain
# at the example site and leaves out the larger part that arises near the force
grad_u = np.einsum('kml,m->kl', gradient(R, C)[0], force * t110)
strain = np.abs(np.linalg.eigvalsh((grad_u + grad_u.T) / 2)).max()
nonlinear_factor, depth, heating, softening = 5.0, 50.0, 100.0, 7e-5
doping_drop = 0.03
shear = (1 - doping_drop) * (c11 - c12) / 2
C_doped = stiffness(bulk + 4 * shear / 3, bulk - 2 * shear / 3, c44)
doped = 1e3 * t110 @ green(R, C_doped)[0] @ t110
C_hot = C * (1 - softening * heating)
hot = 1e3 * t110 @ green(R, C_hot)[0] @ t110

print(f"C11, C12, C44 (rough inputs): {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"lattice constant (rough input): {a0:.3f} nm")
print(f"Zener ratio 2C44/(C11-C12): {zener:.3f}")
print(f"Voigt shear modulus: {mu:.2f} GPa; Poisson ratio: {nu:.4f}")
print(f"largest relative error against Kelvin: {kelvin_error:.1e}")
print(f"relative equilibrium residual: {residual:.1e}")
print(f"largest error of traction integral: {flux_error:.1e}")
print(f"smearing error ratio on halving width: {smear_ratio:.3f}")
print(f"relative error after removing width^2 term: {smear_error:.1e}")
for m, err in zip(counts, circle_errors):
    print(f"[123], {m} half-circle angles: relative error {err:.1e}")
print(f"example separation along [110]: {r:.3f} nm")
print(f"example force: {force:.1f} nN = {force_ev:.3f} eV/angstrom")
for name, value in along.items():
    print(f"longitudinal G along {name}: {value:.4f} pm/nN,"
          f" {100 * (value / kelvin_long - 1):+.1f} % from Kelvin")
print(f"Kelvin longitudinal G, Voigt constants: {kelvin_long:.4f} pm/nN")
print(f"[110] separation, G_xx: {G[0, 0]:.4f} pm/nN")
print(f"[110] separation, G_xy: {G[0, 1]:.4f} pm/nN")
print(f"[110] separation, G_zz: {G[2, 2]:.4f} pm/nN")
print(f"[110] separation, G along [1-10]: {t_side @ G @ t_side:.4f} pm/nN")
print(f"displacement for [110] force: {force * along['[110]']:.4f} pm")
print(f"[112] force and separation, deflection angle: {tilt:.2f} degrees")
print(f"C44 of spring lattice: {c44_lattice:.2f} GPa")
for n, site, a, b in zip(neighbours, sites, sym_dev, anti_dev):
    print(f"lattice-continuum, neighbour {n}, r={np.linalg.norm(site):.3f} nm:"
          f" symmetric {100 * a:.3f} %, antisymmetric {100 * b:.3f} %")
print(f"symmetric difference, neighbour 4 over 8: {sym_ratio:.2f}")
print(f"antisymmetric difference, neighbour 4 over 8: {anti_ratio:.2f}")
print(f"N times image offset, N=48 over N=24: {offsets[1] / offsets[0]:.4f}")
print(f"432-atom cell, neighbour 2, image error of trace: {100 * image_error:.1f} %")
print(f"largest principal strain at example site: {strain:.2e}")
print(f"nonlinear effect of local strain only (rough factor {nonlinear_factor:.0f}):"
      f" {100 * nonlinear_factor * strain:.2f} %")
print(f"free surface at {depth:.0f} nm, r/(2 depth), effect can be over twice this: {100 * r / (2 * depth):.1f} %")
print(f"{heating:.0f} K hotter (rough {softening * 1e6:.0f} ppm/K softening):"
      f" {100 * (hot / along['[110]'] - 1):+.2f} %")
print(f"n doping below source/drain levels (rough {100 * doping_drop:.0f} % drop of C11-C12):"
      f" {100 * (doped / along['[110]'] - 1):+.2f} %")

# Atomistic checks: decay laws of the differences and of the image offset
assert sym_dev[3] < 0.02
assert 2.5 < sym_ratio < 6.5
assert 1.5 < anti_ratio < 2.7
assert abs(offsets[1] / offsets[0] - 1) < 0.05
print("all tests passed")
```

Printed output:

```
C11, C12, C44 (rough inputs): 166, 64, 80 GPa
lattice constant (rough input): 0.543 nm
Zener ratio 2C44/(C11-C12): 1.569
Voigt shear modulus: 68.40 GPa; Poisson ratio: 0.2169
largest relative error against Kelvin: 5.7e-16
relative equilibrium residual: 3.8e-06
largest error of traction integral: 3.8e-14
smearing error ratio on halving width: 3.996
relative error after removing width^2 term: 8.5e-07
[123], 4 half-circle angles: relative error 3.4e-03
[123], 8 half-circle angles: relative error 6.9e-06
[123], 16 half-circle angles: relative error 9.7e-11
[123], 32 half-circle angles: relative error 3.9e-16
example separation along [110]: 2.304 nm
example force: 1.0 nN = 0.624 eV/angstrom
longitudinal G along [100]: 0.4318 pm/nN, -14.5 % from Kelvin
longitudinal G along [110]: 0.5408 pm/nN, +7.1 % from Kelvin
longitudinal G along [111]: 0.5869 pm/nN, +16.2 % from Kelvin
Kelvin longitudinal G, Voigt constants: 0.5050 pm/nN
[110] separation, G_xx: 0.4365 pm/nN
[110] separation, G_xy: 0.1043 pm/nN
[110] separation, G_zz: 0.3601 pm/nN
[110] separation, G along [1-10]: 0.3322 pm/nN
displacement for [110] force: 0.5408 pm
[112] force and separation, deflection angle: 3.23 degrees
C44 of spring lattice: 79.38 GPa
lattice-continuum, neighbour 2, r=0.768 nm: symmetric 8.680 %, antisymmetric 4.867 %
lattice-continuum, neighbour 4, r=1.536 nm: symmetric 3.174 %, antisymmetric 2.703 %
lattice-continuum, neighbour 6, r=2.304 nm: symmetric 1.299 %, antisymmetric 1.702 %
lattice-continuum, neighbour 8, r=3.072 nm: symmetric 0.686 %, antisymmetric 1.241 %
symmetric difference, neighbour 4 over 8: 4.63
antisymmetric difference, neighbour 4 over 8: 2.18
N times image offset, N=48 over N=24: 1.0051
432-atom cell, neighbour 2, image error of trace: -90.3 %
largest principal strain at example site: 2.35e-04
nonlinear effect of local strain only (rough factor 5): 0.12 %
free surface at 50 nm, r/(2 depth), effect can be over twice this: 2.3 %
100 K hotter (rough 70 ppm/K softening): +0.70 %
n doping below source/drain levels (rough 3 % drop of C11-C12): +1.53 %
all tests passed
```
